# Least-Squares Fock Matrix Extrapolation in Molecular Dynamics: verification in Python

```python
"""
Fock matrix extrapolation for Born-Oppenheimer molecular dynamics.

Result under test: a least-squares polynomial of degree d through the last N
Fock matrices, evaluated at the new time, is sum_k c_k F(t - k h) with fixed
rational c_k. Its leading error is A h^(d+1) times the (d+1)-th derivative of F,
    A = (d+1)! (N+d+1)! / (N! (2d+2)!),
and independent noise of variance s^2 is amplified to s^2 sum_k c_k^2.
The program measures the Fock builds this guess saves for vibrating water.

Symbols: N = n_points, d = degree, h = time step, F = Fock matrix,
D = density matrix with trace(D S) = number of electrons, S = overlap.
Rydberg units: energy Ry, length bohr, time hbar/Ry, electron mass 1/2.
"""
from fractions import Fraction
from functools import lru_cache
from math import comb, factorial, prod
from types import SimpleNamespace

import numpy as np
from pyscf import gto, scf
from scipy import constants as const

# ---------------------------------------------------------------- coefficients


def gram_polynomial(m, x, n_points):
    """m-th forward difference of prod_i (x-i)(x-i-N): orthogonal on 1..N."""
    return sum((-1) ** (m - j) * comb(m, j)
               * prod((x + j - i) * (x + j - i - n_points)
                      for i in range(1, m + 1))
               for j in range(m + 1))


def coefficient_polynomial(x, n_points, degree):
    """Polynomial q(x) whose values at x = 1..N are the coefficients."""
    total = Fraction(0)
    for m in range(degree + 1):
        norm = sum(gram_polynomial(m, j, n_points) ** 2
                   for j in range(1, n_points + 1))
        total += Fraction(gram_polynomial(m, 0, n_points)
                          * gram_polynomial(m, x, n_points), norm)
    return total


@lru_cache(maxsize=None)
def coefficients(n_points, degree):
    return tuple(coefficient_polynomial(k, n_points, degree)
                 for k in range(1, n_points + 1))


@lru_cache(maxsize=None)
def float_coefficients(n_points, degree):
    return tuple(float(c) for c in coefficients(n_points, degree))


def truncation_constant(n_points, degree):
    m = degree + 1
    return Fraction(factorial(m) * factorial(n_points + m),
                    factorial(n_points) * factorial(2 * m))


def extrapolate(history, n_points, degree):
    """Use the full fit when possible, a shorter one during start-up."""
    n_used = min(n_points, len(history))
    c = float_coefficients(n_used, min(degree, n_used - 1))
    return sum(c[k - 1] * history[-k] for k in range(1, n_used + 1))


rng = np.random.default_rng(7)
for n_points in range(1, 9):
    for degree in range(min(n_points, 5)):
        exact = coefficients(n_points, degree)
        c = np.array(float_coefficients(n_points, degree))
        nodes = np.arange(1, n_points + 1)
        # definition: fit random data, then evaluate the fit at the new time
        data = rng.normal(size=n_points)
        fitted = np.polyfit(-nodes, data, degree)
        assert abs(np.polyval(fitted, 0.0) - c @ data) < 1e-8
        # smallest-norm vector that reproduces polynomials up to the degree
        scaled = (nodes[:, None] / n_points) ** np.arange(degree + 1)
        target = np.zeros(degree + 1)
        target[0] = 1.0
        assert np.allclose(np.linalg.pinv(scaled.T) @ target, c, atol=1e-8)
        # error for the first monomial that is not reproduced
        m = degree + 1
        miss = -sum(ck * (-k) ** m for k, ck in enumerate(exact, 1))
        assert miss / factorial(m) == truncation_constant(n_points, degree)
        # noise amplification equals the coefficient polynomial at zero
        assert (sum(ck ** 2 for ck in exact)
                == coefficient_polynomial(0, n_points, degree))
        for k, ck in enumerate(exact, 1):
            N = n_points
            if degree == 1:
                assert ck == Fraction(4 * N + 2 - 6 * k, N * (N - 1))
            if degree == 2:
                top = 3 * (3*N*N + 3*N + 2 - 6*(2*N + 1)*k + 10*k*k)
                assert ck == Fraction(top, N * (N - 1) * (N - 2))
            if degree == N - 1:
                assert ck == (-1) ** (k + 1) * comb(N, k)

# ------------------------------------------------------- molecule and SCF solver

BOND, ANGLE = 1.81, 104.5            # reference bond (bohr), angle (degrees)
STRETCH_1, STRETCH_2 = 0.15, 0.05    # initial bond stretches (bohr)
TIME_STEP = 5.0                      # hbar/Ry
N_STEPS, N_LOOSE_STEPS = 160, 120
WARMUP = 8                           # steps left out of the averages
TIGHT, PRODUCTION = 1e-9, 1e-6       # commutator thresholds (Ry)

half_angle = np.radians(ANGLE / 2)
unit_1 = np.array([np.sin(half_angle), 0.0, np.cos(half_angle)])
unit_2 = np.array([-np.sin(half_angle), 0.0, np.cos(half_angle)])
START = np.array([np.zeros(3), (BOND + STRETCH_1) * unit_1,
                  (BOND + STRETCH_2) * unit_2])
MOL = gto.M(atom=[[s, tuple(r)] for s, r in zip("OHH", START)],
            basis="6-31g", unit="Bohr", verbose=0)
N_AO, N_OCC = MOL.nao_nr(), MOL.nelectron // 2
MASS = (np.array(MOL.atom_mass_list(isotope_avg=True), dtype=float)
        * const.atomic_mass / const.m_e / 2)[:, None]
RY_JOULE = const.value("Rydberg constant times hc in J")
TIME_FS = const.hbar / RY_JOULE * 1e15


def build_geometry(coords, atomic_guess=True):
    """Integrals in Ry; also leaves the shared molecule at these coordinates."""
    MOL.set_geom_(np.array(coords), unit="Bohr")
    assert np.allclose(MOL.atom_coords(), coords, atol=1e-10)
    overlap = MOL.intor("int1e_ovlp")
    core = 2 * (MOL.intor("int1e_kin") + MOL.intor("int1e_nuc"))
    eri = MOL.intor("int2e").reshape((N_AO,) * 4)
    two_body = 2 * (eri - 0.5 * eri.transpose(0, 2, 1, 3))
    w, u = np.linalg.eigh(overlap)
    guess = None
    if atomic_guess:
        guess = np.array(scf.RHF(MOL).get_init_guess(MOL, "minao"))
    return SimpleNamespace(
        overlap=overlap, core=core, nuclear=2 * MOL.energy_nuc(),
        two_body=two_body.reshape(N_AO ** 2, N_AO ** 2),
        ortho=(u / np.sqrt(w)) @ u.T, atomic=guess)


def orbitals(fock, geo):
    energies, vectors = np.linalg.eigh(geo.ortho @ fock @ geo.ortho)
    return energies, geo.ortho @ vectors


def density(fock, geo):
    occupied = orbitals(fock, geo)[1][:, :N_OCC]
    return 2 * occupied @ occupied.T


def diis(focks, errors):
    """Combination with unit coefficient sum and the smallest residual."""
    if len(focks) == 1:
        return focks[0]
    columns = np.array([(e - errors[-1]).ravel() for e in errors[:-1]]).T
    norms = np.linalg.norm(columns, axis=0)
    weights = np.linalg.lstsq(columns / norms, -errors[-1].ravel(),
                              rcond=None)[0] / norms
    return focks[-1] + sum(w * (f - focks[-1])
                           for w, f in zip(weights, focks[:-1]))


def run_scf(geo, dm, threshold):
    """Returns Fock matrix, energy, number of Fock builds, first residual."""
    focks, errors, first = [], [], None
    for builds in range(1, 81):
        fock = geo.core + (geo.two_body @ dm.ravel()).reshape(N_AO, N_AO)
        fds = fock @ dm @ geo.overlap
        error = geo.ortho @ (fds - fds.T) @ geo.ortho
        residual = np.abs(error).max()
        first = residual if first is None else first
        if residual < threshold:
            energy = 0.5 * np.sum(dm * (geo.core + fock)) + geo.nuclear
            return fock, energy, builds, first
        focks, errors = (focks + [fock])[-8:], (errors + [error])[-8:]
        dm = density(diis(focks, errors), geo)
    raise RuntimeError("SCF did not converge")


def forces(fock, geo):
    """Forces in Ry/bohr; the shared molecule must be at this geometry."""
    energies, vectors = orbitals(fock, geo)
    occupation = np.zeros(N_AO)
    occupation[:N_OCC] = 2
    gradient = scf.RHF(MOL).nuc_grad_method()
    return -2 * (gradient.grad_elec(energies / 2, vectors, occupation)
                 + gradient.grad_nuc())


def solve_at(coords, threshold):
    geo = build_geometry(coords)
    return run_scf(geo, geo.atomic, threshold)


# SCF energy against an independent solver, force against energy differences
start_geo = build_geometry(START)
start_fock, start_energy, _, _ = run_scf(start_geo, start_geo.atomic, TIGHT)
start_force = forces(start_fock, start_geo)
checker = scf.RHF(MOL)
checker.conv_tol = 1e-12
assert abs(2 * checker.kernel() - start_energy) < 1e-7
shift = np.zeros((3, 3))
shift[1, 0] = 1e-3
slope = (solve_at(START + shift, TIGHT)[1]
         - solve_at(START - shift, TIGHT)[1]) / 2e-3
assert abs(slope + start_force[1, 0]) < 1e-5

# leading extrapolation error on real Fock matrices along a bond stretch
direction = np.zeros((3, 3))
direction[1] = unit_1


def path_fock(s):
    return solve_at(START + s * direction, 1e-11)[0]


path_step, delta = 0.004, 0.02
path_history = [path_fock(-k * path_step) for k in range(4, 0, -1)]
path_error = path_fock(0.0) - extrapolate(path_history, 4, 2)
third = (path_fock(2 * delta) - 2 * path_fock(delta)
         + 2 * path_fock(-delta) - path_fock(-2 * delta)) / (2 * delta ** 3)
path_formula = float(truncation_constant(4, 2)) * path_step ** 3 * third
path_mismatch = (np.linalg.norm(path_error - path_formula)
                 / np.linalg.norm(path_formula))
# the next order in the path step contributes less than one per cent
assert path_mismatch < 0.10

# --------------------------------------------------------------------- dynamics


def dynamics(steps, n_points, degree, threshold, keep=False):
    """Velocity Verlet from rest; the guess comes from the Fock history."""
    x, v = START.copy(), np.zeros((3, 3))
    history, frames, total, builds = [], [], [], []
    for step in range(steps):
        geo = build_geometry(x, atomic_guess=keep or step == 0)
        if history:
            dm = density(extrapolate(history, n_points, degree), geo)
        else:
            dm = geo.atomic
        fock, energy, count, _ = run_scf(geo, dm, threshold)
        history.append(fock)
        builds.append(count)
        acceleration = forces(fock, geo) / MASS
        if step:
            v = v + 0.5 * TIME_STEP * acceleration
        total.append(energy + 0.5 * np.sum(MASS * v ** 2))
        if keep:
            geo.fock, geo.energy = fock, energy
            geo.bonds = np.linalg.norm(x[1:] - x[0], axis=1)
            frames.append(geo)
        v = v + 0.5 * TIME_STEP * acceleration
        x = x + TIME_STEP * v
    return np.array(total), np.mean(builds[WARMUP:]), frames


reference_total, _, frames = dynamics(N_STEPS, 4, 3, TIGHT, keep=True)

# ------------------------------------- replay of identical geometries, all guesses

FITS = [(1, 0), (2, 1), (3, 2), (4, 3), (6, 3), (8, 3)]


def replay(sequence, fit):
    history, builds, residuals, misses = [], [], [], []
    for index, geo in enumerate(sequence):
        predicted = None
        if fit is None or not history:
            dm = geo.atomic
        else:
            predicted = extrapolate(history, *fit)
            dm = density(predicted, geo)
        fock, energy, count, first = run_scf(geo, dm, PRODUCTION)
        assert abs(energy - geo.energy) < 1e-8   # result independent of guess
        history.append(fock)
        if index >= WARMUP:
            builds.append(count)
            residuals.append(first)
            if predicted is not None:
                misses.append(np.mean((predicted - fock) ** 2))
    rms = np.sqrt(np.mean(misses)) if misses else None
    return np.mean(builds), np.exp(np.mean(np.log(residuals))), rms


results = {stride: {fit: replay(frames[::stride], fit)
                    for fit in [None] + FITS} for stride in (1, 2)}
for table in results.values():
    assert table[(4, 3)][0] < table[(1, 0)][0] < table[None][0]
    assert table[(4, 3)][2] < table[(1, 0)][2]

# ------------------------------------------- noise in the history: when fits pay

clean = np.array([geo.fock for geo in frames])


def prediction_rms(series, fit):
    c = float_coefficients(*fit)
    predicted = sum(c[k - 1] * series[WARMUP - k:len(series) - k]
                    for k in range(1, fit[0] + 1))
    return np.sqrt(np.mean((predicted - clean[WARMUP:]) ** 2))


short, long = (4, 3), (8, 3)
noise_gain = {fit: float(sum(c ** 2 for c in coefficients(*fit)))
              for fit in FITS}
truncation = {fit: prediction_rms(clean, fit) for fit in (short, long)}
assert truncation[long] > truncation[short]
crossover = np.sqrt((truncation[long] ** 2 - truncation[short] ** 2)
                    / (noise_gain[short] - noise_gain[long]))
noisy = {}
for factor in (0.25, 4.0):
    sigma = factor * crossover
    series = clean + sigma * rng.normal(size=clean.shape)
    for fit in (short, long):
        noisy[factor, fit] = prediction_rms(series, fit)
        expected = np.sqrt(truncation[fit] ** 2 + sigma ** 2 * noise_gain[fit])
        # finite sample of random numbers: about one per cent scatter
        assert abs(noisy[factor, fit] / expected - 1) < 0.08
assert noisy[0.25, short] < noisy[0.25, long]
assert noisy[4.0, short] > noisy[4.0, long]

# ------------------------------------------- energy error of loosely converged runs

loose = {}
for fit in [(1, 0), (4, 3)]:
    for threshold in (1e-2, 1e-4):
        total, mean_builds, _ = dynamics(N_LOOSE_STEPS, *fit, threshold)
        gap = total - reference_total[:N_LOOSE_STEPS]
        loose[fit, threshold] = (mean_builds, np.abs(gap).max(),
                                 gap[-20:].mean())
    assert loose[fit, 1e-2][1] > loose[fit, 1e-4][1]

# ----------------------------------------------------------------------- output

print(f"water RHF/6-31G: {N_AO} basis functions, {N_OCC} occupied orbitals")
print(f"reference bond {BOND} bohr, angle {ANGLE} deg, "
      f"stretches {STRETCH_1} and {STRETCH_2} bohr")
print(f"masses O, H: {MASS[0, 0]:.1f}, {MASS[1, 0]:.2f} (units of 2 m_e)")
print(f"time step {TIME_STEP} hbar/Ry = {TIME_STEP * TIME_FS:.4f} fs; "
      f"{N_STEPS} geometries")
print(f"thresholds: reference {TIGHT:.0e} Ry, replay {PRODUCTION:.0e} Ry")
print(f"first {WARMUP} steps of each run left out of the averages")
print("fit (N,d): coefficients c_1..c_N")
for fit in FITS:
    print(f"  {fit}: " + ", ".join(str(c) for c in coefficients(*fit)))
print("fit (N,d): error constant A, noise gain sum c^2")
for fit in FITS:
    print(f"  {fit}: {float(truncation_constant(*fit)):.4f}, "
          f"{noise_gain[fit]:.4f}")
print(f"bond-stretch test, fit (4,2), path step {path_step} bohr:")
print(f"  error norm {np.linalg.norm(path_error):.4e} Ry, "
      f"formula {np.linalg.norm(path_formula):.4e} Ry")
print(f"  relative matrix mismatch {path_mismatch:.4f}")
bonds = np.array([geo.bonds for geo in frames])
potential = np.array([geo.energy for geo in frames])
print(f"bond range on trajectory {bonds.min():.3f} to {bonds.max():.3f} bohr")
print(f"initial energy {start_energy:.6f} Ry, "
      f"potential range {np.ptp(potential):.5f} Ry")
print(f"reference total-energy range {np.ptp(reference_total):.2e} Ry")
for stride, table in results.items():
    print(f"replay, step {stride * TIME_STEP * TIME_FS:.4f} fs: "
          "mean builds, start residual (Ry), rms F error (Ry)")
    for fit, (count, residual, rms) in table.items():
        name = "atomic guess" if fit is None else str(fit)
        tail = "not defined" if rms is None else f"{rms:.2e}"
        print(f"  {name}: {count:.2f}, {residual:.2e}, {tail}")
    cubic, last, atom = (table[f][0] for f in [(4, 3), (1, 0), None])
    print(f"  (4,3) saves {atom - cubic:.2f} builds ({1 - cubic / atom:.1%}) "
          f"vs atomic, {last - cubic:.2f} ({1 - cubic / last:.1%}) vs (1,0)")
print(f"noise level where (8,3) overtakes (4,3): {crossover:.2e} Ry")
for factor in (0.25, 4.0):
    print(f"  noise {factor} x that: rms error (4,3) "
          f"{noisy[factor, short]:.2e}, (8,3) {noisy[factor, long]:.2e} Ry")
print(f"loose runs, {N_LOOSE_STEPS} steps: mean builds, max energy error, "
      "mean of last 20 (Ry)")
for (fit, threshold), (count, largest, late) in loose.items():
    print(f"  {fit}, threshold {threshold:.0e} Ry: {count:.2f}, "
          f"{largest:.2e}, {late:+.2e}")
print("all tests passed")
```

Running it gives:

```
water RHF/6-31G: 13 basis functions, 5 occupied orbitals
reference bond 1.81 bohr, angle 104.5 deg, stretches 0.15 and 0.05 bohr
masses O, H: 14582.2, 918.74 (units of 2 m_e)
time step 5.0 hbar/Ry = 0.2419 fs; 160 geometries
thresholds: reference 1e-09 Ry, replay 1e-06 Ry
first 8 steps of each run left out of the averages
fit (N,d): coefficients c_1..c_N
  (1, 0): 1
  (2, 1): 2, -1
  (3, 2): 3, -3, 1
  (4, 3): 4, -6, 4, -1
  (6, 3): 8/3, -4/3, -4/3, 1/3, 4/3, -2/3
  (8, 3): 2, -1/7, -6/7, -9/14, 0, 4/7, 4/7, -1/2
fit (N,d): error constant A, noise gain sum c^2
  (1, 0): 1.0000, 1.0000
  (2, 1): 1.0000, 5.0000
  (3, 2): 1.0000, 19.0000
  (4, 3): 1.0000, 69.0000
  (6, 3): 3.0000, 13.0000
  (8, 3): 7.0714, 6.0714
bond-stretch test, fit (4,2), path step 0.004 bohr:
  error norm 1.0717e-06 Ry, formula 1.0692e-06 Ry
  relative matrix mismatch 0.0066
bond range on trajectory 1.662 to 1.960 bohr
initial energy -151.954612 Ry, potential range 0.01569 Ry
reference total-energy range 1.28e-04 Ry
replay, step 0.2419 fs: mean builds, start residual (Ry), rms F error (Ry)
  atomic guess: 9.47, 1.93e+00, not defined
  (1, 0): 7.94, 1.01e-01, 1.19e-02
  (2, 1): 7.07, 1.99e-02, 2.23e-03
  (3, 2): 6.36, 3.43e-03, 4.59e-04
  (4, 3): 5.44, 1.01e-03, 1.19e-04
  (6, 3): 5.99, 2.95e-03, 3.43e-04
  (8, 3): 6.56, 6.70e-03, 7.66e-04
  (4,3) saves 4.03 builds (42.5%) vs atomic, 2.50 (31.5%) vs (1,0)
replay, step 0.4838 fs: mean builds, start residual (Ry), rms F error (Ry)
  atomic guess: 9.46, 1.93e+00, not defined
  (1, 0): 8.40, 1.97e-01, 2.32e-02
  (2, 1): 7.85, 8.01e-02, 8.92e-03
  (3, 2): 7.42, 2.68e-02, 3.58e-03
  (4, 3): 6.94, 1.52e-02, 1.77e-03
  (6, 3): 7.36, 4.17e-02, 4.67e-03
  (8, 3): 7.94, 8.83e-02, 9.54e-03
  (4,3) saves 2.51 builds (26.6%) vs atomic, 1.46 (17.4%) vs (1,0)
noise level where (8,3) overtakes (4,3): 9.54e-05 Ry
  noise 0.25 x that: rms error (4,3) 2.30e-04, (8,3) 7.69e-04 Ry
  noise 4.0 x that: rms error (4,3) 3.20e-03, (8,3) 1.21e-03 Ry
loose runs, 120 steps: mean builds, max energy error, mean of last 20 (Ry)
  (1, 0), threshold 1e-02 Ry: 2.21, 1.86e-03, -1.67e-03
  (1, 0), threshold 1e-04 Ry: 5.76, 8.52e-06, -7.61e-06
  (4, 3), threshold 1e-02 Ry: 2.32, 2.56e-04, +3.34e-05
  (4, 3), threshold 1e-04 Ry: 3.01, 4.35e-06, +3.57e-06
all tests passed
```
